**The line annotated**

$$S(f)=\frac{4(\Delta I)^2}{(t_1+t_2)\left[(1/t_1+1/t_2)^2+\omega^2\right]},\qquad \omega=2\pi f$$

**On the premises.** The dark current of a pixel in a silicon photodiode array switches between two levels a step $\Delta I$ apart. It leaves the upper level at the constant rate $1/t_1$ and the lower at $1/t_2$, and the signal is stationary. The model pixel is reverse biased, with assumed values $\Delta I$ = 2 × 10⁻¹⁵ A, $t_1$ = 0.8 s and $t_2$ = 2.4 s.

**On the meaning of $S$.** It is the one-sided density per hertz, for $f\ge 0$. Its integral over $f$, not over $\omega$, is the variance of the current.

**Wrong attempt: the corner frequency.** The density falls to half its plateau when the two terms in the bracket are equal. Hence

$$f_c=\frac1{t_1}+\frac1{t_2}\quad\text{(wrong)},$$

which gives 1.67 Hz, and the spectrum is drawn as $S(0)/[1+(f/f_c)^2]$.

**Symptom.** The area under that curve is

$$\frac{\pi}{2}S(0)f_c=2\pi(\Delta I)^2\frac{t_1t_2}{(t_1+t_2)^2}.$$

For the pixel its square root is 2.17 × 10⁻¹⁵ A. A signal with two levels, occupied with probabilities $p_1$ and $p_2=1-p_1$, has variance $(\Delta I)^2p_1p_2\le(\Delta I)^2/4$. Its rms fluctuation therefore cannot exceed $\Delta I/2$ = 1.00 × 10⁻¹⁵ A, yet the drawn curve exceeds this bound.

**Faulty line.** It is the equation for $f_c$. The bracket contains $\omega$, so equal terms fix the angular frequency $\omega_c=1/t_1+1/t_2$, in radians per second.

**Mended derivation.** Let $P(\tau)$ be the probability of the upper level at a time $\tau$ after the signal was found there. Then

$$\frac{dP}{d\tau}=-\frac{P}{t_1}+\frac{1-P}{t_2},\qquad P(0)=1.$$

With $p_1=t_1/(t_1+t_2)$ the solution is $P=p_1+p_2e^{-\omega_c\tau}$. The two rates add because the loss term $-P/t_1$ and the gain term $(1-P)/t_2$ together give $P$ the coefficient $-(1/t_1+1/t_2)=-\omega_c$. The autocovariance follows:

$$C(\tau)=(\Delta I)^2\,(p_1P-p_1^2)=(\Delta I)^2p_1p_2\,e^{-\omega_c\tau}.$$

By the Wiener–Khinchin theorem,

$$S(f)=4\int_0^\infty C(\tau)\cos(2\pi f\tau)\,d\tau=\frac{4(\Delta I)^2p_1p_2\,\omega_c}{\omega_c^2+(2\pi f)^2}.$$

Since $p_1p_2\,\omega_c=1/(t_1+t_2)$, this is the annotated line. Half the plateau is reached at

$$f_c=\frac{1}{2\pi}\left(\frac1{t_1}+\frac1{t_2}\right).$$

The area is now $(\Delta I)^2p_1p_2$, an rms fluctuation of 8.66 × 10⁻¹⁶ A, which respects the bound.

**Size of the error.** The pixel's corner lies at 0.265 Hz, not 1.67 Hz: the wrong value is too high by the factor $2\pi$. At the wrong corner the drawn curve stands at half the plateau, whereas the true density is 0.0247 of it. There the drawn density is too large by a factor of 20.2.

**On reading a trap level from the dwell times.** Suppose the two current levels mark one trap, empty for a mean time $t_c$ before capture and filled for a mean time $t_e$ before emission. In equilibrium at temperature $T$ and Fermi level $E_F$, with both charge states nondegenerate, the filled and empty states have weights $e^{-(E_t-E_F)/kT}$ and 1. The ratio of these weights is $t_e/t_c$, so

$$\frac{t_c}{t_e}=e^{(E_t-E_F)/kT}.$$

The reverse-biased pixel is not in equilibrium, so this relation does not yield $E_t$ from its dwell times.